**Apparent populations of two equally stable conformers after a free-energy error**

The program tests the predicted fraction of conformer A, $P=1/(1+e^{-u})$ with $u=\varepsilon/(RT)$, where $\varepsilon$ is the error in $G_B-G_A$, $R$ the gas constant and $T$ the temperature. It asserts that this formula agrees with a numerical minimization of the mixture's free energy and with a sum over all arrangements of 60 molecules. Symbolic algebra confirms the expansion $P=\tfrac12+u/4-u^3/48+\dots$, and a numerical search confirms that the largest possible shift is $\tanh(u/4)$. Further assertions cover a torsion with a well-depth error, a forgotten mirror image, a misplaced soft vibration, gas non-ideality and the relaxation time. For $\varepsilon=2$ kJ/mol at 400 K the output shows 64.60 % A and 35.40 % B, where the true populations are equal. The linear estimate gives 65.03 %, and the cubic term brings it to 64.58 %. A third conformer 5 kJ/mol above A lowers the apparent share of A to 56.5 % but leaves the ratio of A to B unchanged.

## Numerical verification

```python
"""
Result under test: two conformers A and B have equal true free energies.
A calculation gives G_B - G_A = error instead of zero. The predicted
fraction of A is p_A = 1/(1 + exp(-u)), u = error/(R T), which is near
0.65 for error = 2 kJ/mol and T = 400 K.
Energies are molar, in kJ/mol, unless a name says otherwise.
"""
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

R = const.R / 1000.0              # kJ/(mol K)
T = 400.0                         # K
RT = R * T
error = 2.0                       # kJ/mol
u = error / RT


def fraction_a(log_ratio):
    """Fraction of A for a given ln(population A / population B)."""
    return 1.0 / (1.0 + math.exp(-log_ratio))


p_a = fraction_a(u)
p_b = 1.0 - p_a

# Independent road 1: minimize the free energy of the mixture.


def mixture_free_energy(x):
    mixing = x * math.log(x) + (1.0 - x) * math.log(1.0 - x)
    return (1.0 - x) * error + RT * mixing


minimum = minimize_scalar(mixture_free_energy, bounds=(1e-6, 1 - 1e-6),
                          method="bounded", options={"xatol": 1e-10})
assert abs(minimum.x - p_a) < 1e-6

# Independent road 2: sum over all arrangements of a finite set of molecules.
n_molecules = 60
weights = np.array([math.comb(n_molecules, n)
                    * math.exp(-(n_molecules - n) * u)
                    for n in range(n_molecules + 1)])
mean_a = float(np.dot(np.arange(n_molecules + 1), weights)
               / weights.sum() / n_molecules)
assert abs(mean_a - p_a) < 1e-12
assert abs(100 * p_a - 65.0) < 1.0

# Small-error expansion, by symbolic algebra.
s = sp.symbols("s")
series = sp.series(1 / (1 + sp.exp(-s)), s, 0, 5).removeO()
expected = sp.Rational(1, 2) + s / 4 - s**3 / 48
assert sp.simplify(series - expected) == 0
p_linear = 0.5 + u / 4
p_cubic = p_linear - u**3 / 48
assert abs(p_cubic - p_a) < 5e-4

# Inversion: errors that belong to given apparent populations.
error_65 = RT * math.log(0.65 / 0.35)
error_55 = RT * math.log(0.55 / 0.45)
for target, needed in ((0.65, error_65), (0.55, error_55)):
    def slope(x, e=needed):
        h = 1e-5

        def g(y):
            return (1 - y) * e + RT * (y * math.log(y)
                                       + (1 - y) * math.log(1 - y))
        return (g(x + h) - g(x - h)) / (2 * h)
    assert abs(slope(target)) < 1e-6

# Largest population shift that this error can cause, over all true ratios.
worst = minimize_scalar(lambda t: -(fraction_a(t + u) - fraction_a(t)),
                        bounds=(-3, 3), method="bounded",
                        options={"xatol": 1e-9})
worst_shift = math.tanh(u / 4)
assert abs(-worst.fun - worst_shift) < 1e-9
assert abs(worst.x + u / 2) < 1e-4

# Population-averaged buried volume, in percent.
volume_a, volume_b = 60.0, 70.0
volume_true = 0.5 * (volume_a + volume_b)
volume_apparent = mean_a * volume_a + (1 - mean_a) * volume_b
volume_shift = (p_a - 0.5) * (volume_a - volume_b)
assert abs(volume_apparent - volume_true - volume_shift) < 1e-10

# Well-depth error on a twofold torsion: curvatures change as well.
barrier = 40.0


def torsion_weight(phi):
    energy = barrier * math.sin(phi)**2 + error / 2 * (1 - math.cos(phi))
    return math.exp(-energy / RT)


basin_a = quad(torsion_weight, -math.pi / 2, math.pi / 2)[0]
basin_b = quad(torsion_weight, math.pi / 2, 3 * math.pi / 2)[0]
log_ratio_torsion = math.log(basin_a / basin_b)
log_ratio_estimate = u - error / (4 * barrier)
# Tolerance covers anharmonic terms; the shift tested is about 0.0125.
assert abs(log_ratio_torsion - log_ratio_estimate) < 0.003
p_torsion = basin_a / (basin_a + basin_b)

# Forgotten mirror image: threefold torsion with three equal wells.


def threefold_weight(phi):
    return math.exp(-barrier / 2 * (1 + math.cos(3 * phi)) / RT)


gauche_pair = quad(threefold_weight, -2 * math.pi / 3, 2 * math.pi / 3,
                   points=[-math.pi / 3, 0, math.pi / 3])[0]
anti = quad(threefold_weight, 2 * math.pi / 3, 4 * math.pi / 3)[0]
mirror_error = RT * math.log(2)
assert abs(RT * math.log(gauche_pair / anti) - mirror_error) < 1e-6

# Soft mode with a wrong wavenumber: explicit harmonic levels.
soft_true, soft_wrong = 30.0, 40.0          # cm^-1


def oscillator_free_energy(wavenumber):
    x = const.h * const.c * 100 * wavenumber / (const.k * T)
    levels = np.arange(2000) + 0.5
    return -RT * math.log(np.exp(-levels * x).sum())


soft_error = (oscillator_free_energy(soft_wrong)
              - oscillator_free_energy(soft_true))
soft_classical = RT * math.log(soft_wrong / soft_true)
# Tolerance covers the small quantum correction.
assert abs(soft_error - soft_classical) < 0.005

# A third conformer above A.
third_energy = 5.0
true_three = np.exp(-np.array([0.0, 0.0, third_energy]) / RT)
true_three /= true_three.sum()
apparent_three = np.exp(-np.array([0.0, error, third_energy]) / RT)
apparent_three /= apparent_three.sum()
assert abs(apparent_three[0] / apparent_three[1] - p_a / p_b) < 1e-12

# Temperature change at fixed free-energy error.
p_cool = fraction_a(error / (R * (T - 20)))
p_hot = fraction_a(error / (R * (T + 20)))
assert p_cool > p_a > p_hot

# Gas non-ideality for equal populations.
pressure_torr = 1.0
pressure = pressure_torr * const.torr       # Pa
virial_difference_cm3 = 1000.0              # cm^3/mol, B_BB - B_AA
virial_aa, virial_ab = -3.0e-3, -2.2e-3     # m^3/mol, test values
virial_bb = virial_aa + virial_difference_cm3 * 1e-6


def excess_gibbs(n_a, n_b):
    """Virial part of the Gibbs energy in J for given amounts in mol."""
    return pressure * (n_a**2 * virial_aa + 2 * n_a * n_b * virial_ab
                       + n_b**2 * virial_bb) / (n_a + n_b)


step = 1e-4
mu_a = (excess_gibbs(.5 + step, .5) - excess_gibbs(.5 - step, .5)) / (2 * step)
mu_b = (excess_gibbs(.5, .5 + step) - excess_gibbs(.5, .5 - step)) / (2 * step)
nonideal_j = pressure * virial_difference_cm3 * 1e-6
assert abs((mu_b - mu_a) - nonideal_j) < 1e-5

# Equilibration during delivery; equal forward and backward rates.
residence = 0.1                             # s
boltzmann = math.exp(-barrier / RT)
rate_tst = const.k * T / const.h * boltzmann
cross_section_nm2 = 1.0
mass_precursor, mass_carrier = 400.0, 28.0  # u
reduced_mass = (mass_precursor * mass_carrier
                / (mass_precursor + mass_carrier) * const.atomic_mass)
speed = math.sqrt(8 * const.k * T / (math.pi * reduced_mass))
collisions = cross_section_nm2 * 1e-18 * speed * pressure / (const.k * T)
rate_collision = collisions * boltzmann
rate_slow = 1 / (1 / rate_tst + 1 / rate_collision)
relax_tst = 1 / (2 * rate_tst)
relax_slow = 1 / (2 * rate_slow)
exchange = rate_slow * np.array([[-1.0, 1.0], [1.0, -1.0]])
slowest = -np.linalg.eigvalsh(exchange)[0]
assert abs(slowest * relax_slow - 1) < 1e-10
assert relax_tst < relax_slow < residence

error_mev = error * 1000 / const.N_A / const.e * 1000


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


show("Temperature", f"{T:.0f}", "K")
show("Free-energy error", f"{error:.3f}", "kJ/mol")
show("Same error per molecule", f"{error_mev:.1f}", "meV")
show("Gas constant R", f"{R * 1000:.4f}", "J/(mol K)")
show("RT", f"{RT:.4f}", "kJ/mol")
show("u = error/RT", f"{u:.4f}")
show("Apparent ratio A/B = exp(u)", f"{math.exp(u):.4f}")
show("Apparent population A", f"{100 * p_a:.2f}", "%")
show("Apparent population B", f"{100 * p_b:.2f}", "%")
show("A from free-energy minimization", f"{100 * minimum.x:.2f}", "%")
show("Molecules in arrangement sum", n_molecules)
show("A from arrangement sum", f"{100 * mean_a:.2f}", "%")
show("A from linear estimate", f"{100 * p_linear:.2f}", "%")
show("A with cubic term", f"{100 * p_cubic:.2f}", "%")
show("Error giving exactly 65:35", f"{error_65:.3f}", "kJ/mol")
show("Error giving exactly 55:45", f"{error_55:.3f}", "kJ/mol")
show("Shift from equal populations", f"{100 * (p_a - .5):.2f}", "points")
show("Largest shift for any true ratio", f"{100 * worst_shift:.2f}", "points")
show("True A population at largest shift", f"{100*fraction_a(-u/2):.2f}", "%")
show("Buried volume of A", f"{volume_a:.1f}", "%")
show("Buried volume of B", f"{volume_b:.1f}", "%")
show("True mean buried volume", f"{volume_true:.2f}", "%")
show("Apparent mean buried volume", f"{volume_apparent:.2f}", "%")
show("Torsion and exchange barrier", f"{barrier:.1f}", "kJ/mol")
show("Torsion log ratio, quadrature", f"{log_ratio_torsion:.4f}")
show("Torsion log ratio, estimate", f"{log_ratio_estimate:.4f}")
show("Torsion population A", f"{100 * p_torsion:.2f}", "%")
show("Forgotten mirror image, RT ln 2", f"{mirror_error:.3f}", "kJ/mol")
show("Soft mode, true", f"{soft_true:.0f}", "cm^-1")
show("Soft mode, wrong", f"{soft_wrong:.0f}", "cm^-1")
show("Soft-mode error, quantum levels", f"{soft_error:.4f}", "kJ/mol")
show("Soft-mode error, classical", f"{soft_classical:.4f}", "kJ/mol")
show("Third conformer above A", f"{third_energy:.1f}", "kJ/mol")
show("True A, B, third",
     ", ".join(f"{100 * v:.1f}" for v in true_three), "%")
show("Apparent A, B, third",
     ", ".join(f"{100 * v:.1f}" for v in apparent_three), "%")
show(f"Apparent A at {T - 20:.0f} K", f"{100 * p_cool:.2f}", "%")
show(f"Apparent A at {T + 20:.0f} K", f"{100 * p_hot:.2f}", "%")
show("Pressure", f"{pressure_torr:.1f}", "Torr")
show("Virial difference B_BB - B_AA", f"{virial_difference_cm3:.0f}",
     "cm^3/mol")
show("Non-ideality shift of G_B - G_A", f"{nonideal_j:.3f}", "J/mol")
show("Residence time", f"{residence:.2f}", "s")
show("Boltzmann factor of barrier", f"{boltzmann:.3e}")
show("Transition-state rate, one way", f"{rate_tst:.2e}", "s^-1")
show("Relaxation time, transition state", f"{relax_tst * 1e9:.1f}", "ns")
show("Collision cross section", f"{cross_section_nm2:.1f}", "nm^2")
show("Precursor mass", f"{mass_precursor:.0f}", "u")
show("Carrier-gas mass", f"{mass_carrier:.0f}", "u")
show("Mean relative speed", f"{speed:.0f}", "m/s")
show("Collision rate per molecule", f"{collisions:.2e}", "s^-1")
show("Collision-limited rate, one way", f"{rate_collision:.1f}", "s^-1")
show("Relaxation time, cautious", f"{relax_slow * 1e3:.2f}", "ms")
print("verified")
```

It prints:

```
Temperature: 400 K
Free-energy error: 2.000 kJ/mol
Same error per molecule: 20.7 meV
Gas constant R: 8.3145 J/(mol K)
RT: 3.3258 kJ/mol
u = error/RT: 0.6014
Apparent ratio A/B = exp(u): 1.8246
Apparent population A: 64.60 %
Apparent population B: 35.40 %
A from free-energy minimization: 64.60 %
Molecules in arrangement sum: 60
A from arrangement sum: 64.60 %
A from linear estimate: 65.03 %
A with cubic term: 64.58 %
Error giving exactly 65:35: 2.059 kJ/mol
Error giving exactly 55:45: 0.667 kJ/mol
Shift from equal populations: 14.60 points
Largest shift for any true ratio: 14.92 points
True A population at largest shift: 42.54 %
Buried volume of A: 60.0 %
Buried volume of B: 70.0 %
True mean buried volume: 65.00 %
Apparent mean buried volume: 63.54 %
Torsion and exchange barrier: 40.0 kJ/mol
Torsion log ratio, quadrature: 0.5877
Torsion log ratio, estimate: 0.5889
Torsion population A: 64.28 %
Forgotten mirror image, RT ln 2: 2.305 kJ/mol
Soft mode, true: 30 cm^-1
Soft mode, wrong: 40 cm^-1
Soft-mode error, quantum levels: 0.9580 kJ/mol
Soft-mode error, classical: 0.9568 kJ/mol
Third conformer above A: 5.0 kJ/mol
True A, B, third: 45.0, 45.0, 10.0 %
Apparent A, B, third: 56.5, 31.0, 12.6 %
Apparent A at 380 K: 65.32 %
Apparent A at 420 K: 63.94 %
Pressure: 1.0 Torr
Virial difference B_BB - B_AA: 1000 cm^3/mol
Non-ideality shift of G_B - G_A: 0.133 J/mol
Residence time: 0.10 s
Boltzmann factor of barrier: 5.979e-06
Transition-state rate, one way: 4.98e+07 s^-1
Relaxation time, transition state: 10.0 ns
Collision cross section: 1.0 nm^2
Precursor mass: 400 u
Carrier-gas mass: 28 u
Mean relative speed: 569 m/s
Collision rate per molecule: 1.37e+07 s^-1
Collision-limited rate, one way: 82.1 s^-1
Relaxation time, cautious: 6.09 ms
verified
```
